## Hole energies at a general wavevector from the Kane cubic

**Problem.** I take a model semiconductor with the diamond structure. Its assumed Luttinger parameters are $\gamma_1=$ 2.5, $\gamma_2=$ −0.1 and $\gamma_3=$ 0.6, and its assumed spin-orbit splitting is $\Delta=$ 6 meV. The wavevector has components $k_x=$ 0.3, $k_y=$ 0.2 and $k_z=$ 0.1 nm⁻¹ along the cubic axes. How far below the valence-band top do the six valence states lie at this $\mathbf k$? What would the four-band formula, which omits the split-off band, give instead?

**Conventions.** I count electron energies $E$ upwards, and $m_0$ is the free-electron mass. The basis is $X,Y,Z$ times spin up or down. I keep terms up to second order in $k$ and a spin-orbit coupling independent of $\mathbf k$:

$$H=D(\mathbf k)\otimes 1+a\,\mathbf L\cdot\boldsymbol\sigma,\qquad a=\Delta/3,\qquad (L_j)_{kl}=-i\epsilon_{jkl}.$$

With $w=\hbar^2/2m_0$, the real symmetric matrix $D$ has the elements

$$D_{ii}=-w\left[(\gamma_1+4\gamma_2)k_i^2+(\gamma_1-2\gamma_2)(k^2-k_i^2)\right],\qquad D_{ij}=-6w\gamma_3k_ik_j\quad(i\neq j).$$

The free-electron term is contained in these parameters.

### Deriving the cubic

I rotate the orbital axes so that $D$ becomes diagonal, and rotate the spin with them. This leaves $\mathbf L\cdot\boldsymbol\sigma$ unchanged. Let $m_1,m_2,m_3$ be the eigenvalues of $D-E$. The coupling $L_z\sigma_z$ keeps the spin and joins $X$ to $Y$, while $L_x\sigma_x$ and $L_y\sigma_y$ flip the spin and join $Z$ to $Y$ and $X$. The states $X{\uparrow},Y{\uparrow},Z{\downarrow}$ therefore form a closed block of $H-E$:

$$\begin{pmatrix}m_1&-ia&a\\ ia&m_2&-ia\\ a&ia&m_3\end{pmatrix}.$$

Its determinant is $m_1m_2m_3-a^2(m_1+m_2+m_3)-2a^3$. The block with all spins reversed has the same determinant. Since determinant and trace do not depend on the axes, I can return to the original ones:

$$\det(H-E)=\left[\det(D-E)-a^2\,\mathrm{tr}(D-E)-2a^3\right]^2.$$

Each root of the bracket is thus a doublet. At $\mathbf k=0$ the bracket is $-(E-a)^2(E+2a)$, so the band top is at $E=a$ and the split-off level lies $3a=\Delta$ below it.

### Solving it

The trace of $D$ is $-3w\gamma_1k^2$. I write $E=-w\gamma_1k^2+x$ and keep the traceless part $D'$:

$$D'_{ii}=-2w\gamma_2(3k_i^2-k^2),\qquad D'_{ij}=-6w\gamma_3k_ik_j\quad(i\neq j).$$

The cubic becomes

$$x^3-3Px-2Q=0,\qquad P=a^2+\tfrac16\mathrm{tr}\,D'^2,\qquad Q=\tfrac12\det D'-a^3.$$

Putting $x=2\sqrt P\cos\theta$ and using $4\cos^3\theta-3\cos\theta=\cos3\theta$ gives $\cos3\theta=Q/P^{3/2}$. The block is Hermitian, so all roots are real and this ratio lies between $-1$ and $1$. Hence, in descending order for $n=0,1,2$,

$$E_n=-w\gamma_1k^2+2\sqrt P\cos\left(\frac{\varphi-2\pi n}{3}\right),\qquad \varphi=\arccos\frac{Q}{P^{3/2}}.$$

### Numbers

I have $a=$ 2.00 meV, $w=$ 38.1 meV nm² and $k^2=$ 0.140 nm⁻², so $w\gamma_1k^2=$ 13.3 meV. The elements of $D'$ in meV are:

| $xx$ | $yy$ | $zz$ | $xy$ | $xz$ | $yz$ |
|---|---|---|---|---|---|
| 0.991 | −0.152 | −0.838 | −8.23 | −4.11 | −2.74 |

They give $P=$ 35.0 meV², $Q=$ −74.9 meV³ and $\varphi=$ 1.94 rad. I then measure each doublet from the band top:

| $n$ | $E_n$ (meV) | $a-E_n$ (meV) |
|---|---|---|
| 0 | −3.89 | 5.89 |
| 1 | −11.9 | 13.9 |
| 2 | −24.2 | 26.2 |

Direct diagonalisation of the $6\times6$ matrix returns the same three doublets.

### Omitting the split-off band

I set $x=a+y$ and $\delta^2=\tfrac16\mathrm{tr}\,D'^2$. The cubic turns into

$$3a(y^2-\delta^2)+y^3-3\delta^2y-\det D'=0.$$

For $a\to\infty$ at fixed $D'$, two roots tend to $y=\pm\delta$, while the third goes to $-\infty$ with the split-off band. The four-band hole energies are therefore $w\gamma_1k^2\mp\delta$. Here $\delta=$ 5.57 meV, which gives 7.77 and 18.9 meV.

**Answer.** In the model crystal the three doublets lie 5.89, 13.9 and 26.2 meV below the band top. At this wavevector the four-band formula places the upper two too deep, by 1.87 and 5.02 meV.